# Accurate Solution of the Abel Equation for Reversible Linear-Sweep Voltammetry: test program

```python
"""
Reversible linear-sweep voltammetry, O + n e- = R, planar diffusion.

Result under test: the Abel equation
    integral_0^z chi(y) / sqrt(z - y) dy = g(x),   g(x) = 1/(1 + exp(-x)),
with x = z - u_start = -nF(E - E_half)/(RT), has for an early start
(large u_start) a current function
P = sqrt(pi)*chi whose maximum is 0.4463, 28.5/n mV negative of E_half at 25 C.
The current is i = n F A C sqrt(D_O sigma) P, with sigma = nFv/(RT).
E_half = E0' + (RT/nF) ln sqrt(D_R/D_O);  h is the step in x.
The singular kernel is integrated exactly against a piecewise linear chi.
"""
import numpy as np
import mpmath as mp
from scipy.constants import R, physical_constants
from scipy.integrate import quad
from scipy.interpolate import InterpolatedUnivariateSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

FARADAY = physical_constants["Faraday constant"][0]
ROOT_PI = np.sqrt(np.pi)


def g_slope(x):
    return 0.25 / np.cosh(0.5 * x) ** 2


def g_third(x):
    p = expit(x)
    return p * (1 - p) * (1 - 6 * p + 6 * p * p)


def p_quadrature(x):
    """Inverted Abel equation, early start, singularity removed by y = x-s^2."""
    top = np.sqrt(max(x, 0.0) + 42.0)
    marks = [np.sqrt(x)] if x > 0 else None
    value = quad(lambda s: g_slope(x - s * s), 0, top, points=marks,
                 epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    return 2 * value / ROOT_PI


def p_late_start(x, u_start):
    """Inverted Abel equation for a sweep that starts at x = -u_start."""
    z = x + u_start
    value = quad(lambda s: g_slope(x - s * s), 0, np.sqrt(z), epsabs=1e-13)[0]
    return (expit(-u_start) / np.sqrt(z) + 2 * value) / ROOT_PI


ETA = [mp.altzeta(mp.mpf(-0.5) - m) for m in range(95)]


def p_series(x, order=0):
    """Taylor series of P (or of its derivative), valid for |x| < pi."""
    return float(mp.fsum(ETA[k + order] * mp.mpf(x) ** k / mp.factorial(k)
                         for k in range(90)))


def march(weights, rhs):
    """Solve sum_k weights[k]*u[n-k] = rhs[n] step by step."""
    u = np.zeros(len(rhs))
    for n in range(len(rhs)):
        known = np.dot(weights[1:n + 1], u[:n][::-1])
        u[n] = (rhs[n] - known) / weights[0]
    return u


def product_weights(count):
    k = np.arange(count, dtype=float)
    w = (k + 1) ** 1.5 - 2 * k ** 1.5 + np.abs(k - 1) ** 1.5
    w[0] = 1.0
    return w


def abel_product(h, u_start=16.0, x_end=5.0):
    count = int(round((x_end + u_start) / h))
    z = h * np.arange(1, count + 1)
    x = z - u_start
    g_start = expit(-u_start)
    rhs = (expit(x) - g_start) / (4 / 3 * np.sqrt(h))
    regular = march(product_weights(count), rhs)
    return x, ROOT_PI * (regular + g_start / (np.pi * np.sqrt(z)))


def abel_naive(h, u_start=16.0, x_end=5.0):
    """Kernel merely sampled at the midpoints of the steps."""
    count = int(round((x_end + u_start) / h))
    k = np.arange(count)
    x = h * (k + 1) - u_start
    chi = march(1 / np.sqrt(k + 0.5), expit(x) / np.sqrt(h))
    return x - 0.5 * h, ROOT_PI * chi


def find_peak(x, p):
    keep = (x > -1.0) & (x < 3.5)
    if x[0] > x[-1]:
        x, p, keep = x[::-1], p[::-1], keep[::-1]
    curve = InterpolatedUnivariateSpline(x[keep], p[keep], k=4)
    roots = curve.derivative().roots()
    best = max(roots, key=lambda r: float(curve(r)))
    return float(best), float(curve(best))


def diffusion_simulation(d_ratio, dt=0.005):
    """Finite volumes for O and R; no integral equation is used.
    Length unit sqrt(D_O/sigma), time unit 1/sigma, d_ratio = D_R/D_O.
    Returns s = -nF(E - E0')/(RT) and the dimensionless flux."""
    cells = 320
    width = 0.005 * 1.015 ** np.arange(cells)
    link = 2 / (width[1:] + width[:-1])
    size = np.concatenate([width[::-1], width])
    joint = np.concatenate([link[::-1], [0.0], d_ratio * link])
    c = np.concatenate([np.ones(cells), np.zeros(cells)])
    old = c.copy()
    base = np.zeros(2 * cells)
    base[1:] += joint
    base[:-1] += joint
    band = np.zeros((3, 2 * cells))
    band[0, 1:] = -joint
    band[2, :-1] = -joint
    s = -8.0 + dt * np.arange(1, 2301)
    flux = np.zeros(len(s))
    for n, s_now in enumerate(s):
        theta = np.exp(-s_now)
        k = 2 / width[0] * d_ratio / (d_ratio + theta)
        if n == 0:
            rate, rhs = 1 / dt, size * c / dt
        else:
            rate, rhs = 1.5 / dt, size * (2 * c - 0.5 * old) / dt
        band[1] = base + rate * size
        band[1, cells - 1] += k
        band[1, cells] += k * theta
        band[0, cells] = -k * theta
        band[2, cells - 1] = -k
        old, c = c, solve_banded((1, 1), band, rhs)
        flux[n] = k * (c[cells - 1] - theta * c[cells])
    return s, flux


# Inversion and series
back = 2 / ROOT_PI * quad(lambda s: p_quadrature(1.0 - s * s), 0, 6.0,
                          epsabs=1e-9)[0]
assert abs(back - expit(1.0)) < 1e-7
for x_test in (-2.0, -0.5, 0.0, 1.0, 2.0):
    assert abs(p_series(x_test) - p_quadrature(x_test)) < 1e-9
j = np.arange(1, 80)
direct = np.sum((-1.0) ** (j + 1) * np.sqrt(j) * np.exp(-j))
assert abs(direct - p_quadrature(-1.0)) < 1e-10
tail = p_quadrature(20.0) * np.sqrt(np.pi * 20.0)
assert abs(tail - 1 - np.pi ** 2 / (8 * 400)) < 3e-4

x_peak = brentq(lambda x: p_series(x, 1), 0.5, 2.0, xtol=1e-13)
p_peak = p_series(x_peak)
curvature = p_series(x_peak, 2)
x_half = brentq(lambda x: p_series(x) - 0.5 * p_peak, -2.0, 0.5)
assert curvature < 0
scan = np.array([p_quadrature(x) for x in np.linspace(-10, 15, 251)])
assert np.sum(np.diff(np.sign(np.diff(scan))) != 0) == 1

# Late start of the sweep
late = p_late_start(1.0, 3.0)
excess = late - p_quadrature(1.0)
bound = np.log1p(np.exp(-3.0)) / (2 * ROOT_PI * 4.0 ** 1.5)
assert 0 < excess < bound
x_late, p_late = abel_product(0.025, u_start=3.0)
late_error = p_late[int(round(4.0 / 0.025)) - 1] - late
assert abs(late_error) < 5e-5

# Error law of the product rule, measured at x = 1
steps = [0.1, 0.05, 0.025, 0.0125]
c52 = -float(mp.zeta(-1.5) / mp.gamma(2.5))
product_rows = []
for h in steps:
    x, p = abel_product(h)
    error = p[int(round(17.0 / h)) - 1] - p_series(1.0)
    law = -h * h / 12 * p_series(1.0, 2) + c52 * h ** 2.5 * g_third(1.0)
    assert abs(error / law - 1) < 0.01
    product_rows.append((h, *find_peak(x, p), error, law))
x_fine, p_fine = x, p
x_rich = (4 * product_rows[3][1] - product_rows[2][1]) / 3
p_rich = (4 * product_rows[3][2] - product_rows[2][2]) / 3
assert abs(p_rich - p_peak) < 1e-7 and abs(x_rich - x_peak) < 1e-5

# Stability of the product rule
angles = np.linspace(0.1, np.pi, 40)
symbol_real = []
for angle in angles:
    zc = mp.expj(angle)
    symbol = mp.mpf(4) / 3 * (1 - zc) ** 2 / zc * mp.polylog(-1.5, zc)
    symbol_real.append(float(mp.re(symbol)))
assert min(symbol_real) > 0
impulse = np.zeros(2000)
impulse[0] = 1.0
reciprocal = np.abs(march(product_weights(2000), impulse))
sum_1000, sum_2000 = reciprocal[:1000].sum(), reciprocal.sum()
assert sum_2000 / sum_1000 - 1 < 0.02

# Error law of the naive rule, measured at the true peak position
c12 = -float(mp.zeta(0.5, 0.5)) / ROOT_PI
naive_rows = []
for h in (0.05, 0.0125):
    x, p = abel_naive(h)
    keep = x > -2
    at_peak = InterpolatedUnivariateSpline(x[keep], p[keep], k=4)(x_peak)
    error = float(at_peak) - p_peak
    law = c12 * np.sqrt(h) * g_slope(x_peak)
    assert abs(error / law - 1) < 0.02
    naive_rows.append((h, *find_peak(x, p), error, law))
naive_ratio = naive_rows[0][3] / naive_rows[1][3]
assert abs(naive_ratio - 2) < 0.06

# Diffusion equations with unequal diffusion coefficients
simulated = []
for d_ratio in (0.5, 2.0):
    s_peak, f_peak = find_peak(*diffusion_simulation(d_ratio))
    s_law = x_peak - 0.5 * np.log(d_ratio)
    assert abs(f_peak - p_peak) < 5e-4 and abs(s_peak - s_law) < 0.01
    simulated.append((d_ratio, s_peak, s_law, f_peak))

# Worked example, in cm, mol, s, V
n_el, temp, area, conc = 1, 298.15, 0.01, 1.0e-6
d_ox, d_red, scan_rate = 1.0e-5, 5.0e-6, 0.1
thermal = 1000 * R * temp / (n_el * FARADAY)
sigma = 1000 * scan_rate / thermal
unit_current = n_el * FARADAY * area * conc * np.sqrt(d_ox * sigma) * 1e6
half_shift = thermal * 0.5 * np.log(d_red / d_ox)
assert round(p_rich, 4) == 0.4463 and round(thermal * x_rich, 1) == 28.5

print(f"n = {n_el}, T = {temp} K, A = {area} cm^2, C* = {conc*1e6:.1f} mM")
print(f"D_O = {d_ox:.1e}, D_R = {d_red:.1e} cm^2/s, v = {scan_rate} V/s")
print(f"RT/nF = {thermal:.4f} mV, sigma = {sigma:.4f} 1/s")
print(f"Series peak: x = {x_peak:.6f}, P = {p_peak:.7f}")
print(f"chi at peak = {p_peak/ROOT_PI:.5f}, P'' at peak = {curvature:.5f}")
print(f"P at E_half = {p_series(0.0):.5f}")
print(f"Abel integral of P/sqrt(pi) at x=1: {back:.8f}, g = {expit(1.0):.8f}")
print(f"P*sqrt(pi x) at x=20: {tail:.5f}, "
      f"two-term law {1+np.pi**2/3200:.5f}")
print("Product rule: h, peak x, peak P, error at x=1, predicted error")
for row in product_rows:
    print("  %.4f  %.6f  %.7f  %.3e  %.3e" % row)
print(f"Extrapolated peak: x = {x_rich:.6f}, P = {p_rich:.7f}")
print("Naive rule: h, peak x, peak P, error at true peak, predicted error")
for row in naive_rows:
    print("  %.4f  %.5f  %.5f  %.3e  %.3e" % row)
print(f"Naive error ratio for a fourfold smaller step = {naive_ratio:.3f}")
print(f"Coefficient of h^(5/2) g''' (product) = {c52:.5f}")
print(f"Coefficient of h^(1/2) g' (naive) = {c12:.5f}")
print(f"Smallest real part of product symbol = {min(symbol_real):.4f}")
print(f"Sum |reciprocal weights|: 1000 terms {sum_1000:.4f}, "
      f"2000 terms {sum_2000:.4f}")
print(f"Start u=3, x=1: excess {excess:.3e}, bound {bound:.3e}")
print(f"  marching error for this start, h=0.025: {late_error:.2e}")
bound16 = np.log1p(np.exp(-16.0)) / (2 * ROOT_PI * (16 + x_peak) ** 1.5)
print(f"Start u=16 ({16*thermal:.1f} mV), bound at peak: {bound16:.2e}")
print("Diffusion simulation: D_R/D_O, -nF(Ep-E0')/RT, predicted, peak P")
for row in simulated:
    print("  %.1f  %.4f  %.4f  %.5f" % row)
print("E - E_half in mV, P from marching (h=0.0125), P from quadrature")
window = x_fine > -6
table = InterpolatedUnivariateSpline(x_fine[window], p_fine[window], k=4)
for millivolt in (120, 60, 30, 0, -30, -60, -120):
    x_row = -millivolt / thermal
    marched, exact = float(table(x_row)), p_quadrature(x_row)
    assert abs(marched - exact) < 5e-6
    print(f"  {millivolt:5d}  {marched:.5f}  {exact:.5f}")
print(f"Ep - E_half = {-thermal*x_rich:.2f} mV")
print(f"E_half - E0' = {half_shift:.2f} mV")
print(f"Ep - E0' = {half_shift-thermal*x_rich:.2f} mV")
print(f"Half-peak: E(p/2) - E_half = {-thermal*x_half:.2f} mV")
print(f"E(p/2) - Ep = {thermal*(x_peak-x_half):.2f} mV")
print(f"Current unit nFAC*sqrt(D_O sigma) = {unit_current:.4f} uA")
print(f"Peak current = {unit_current*p_rich:.4f} uA")
print("checks complete")
```

Printed output:

```
n = 1, T = 298.15 K, A = 0.01 cm^2, C* = 1.0 mM
D_O = 1.0e-05, D_R = 5.0e-06 cm^2/s, v = 0.1 V/s
RT/nF = 25.6926 mV, sigma = 3.8922 1/s
Series peak: x = 1.108949, P = 0.4462947
chi at peak = 0.25179, P'' at peak = -0.09354
P at E_half = 0.38010
Abel integral of P/sqrt(pi) at x=1: 0.73105858, g = 0.73105858
P*sqrt(pi x) at x=20: 1.00317, two-term law 1.00308
Product rule: h, peak x, peak P, error at x=1, predicted error
  0.1000  1.108403  0.4463716  8.205e-05  8.176e-05
  0.0500  1.108807  0.4463140  2.062e-05  2.060e-05
  0.0250  1.108913  0.4462995  5.179e-06  5.177e-06
  0.0125  1.108940  0.4462959  1.300e-06  1.299e-06
Extrapolated peak: x = 1.108949, P = 0.4462947
Naive rule: h, peak x, peak P, error at true peak, predicted error
  0.0500  1.02991  0.46075  1.415e-02  1.423e-02
  0.0125  1.07004  0.45347  7.107e-03  7.117e-03
Naive error ratio for a fourfold smaller step = 1.991
Coefficient of h^(5/2) g''' (product) = 0.01917
Coefficient of h^(1/2) g' (naive) = 0.34128
Smallest real part of product symbol = 0.6330
Sum |reciprocal weights|: 1000 terms 2.2806, 2000 terms 2.2845
Start u=3, x=1: excess 1.293e-03, bound 1.713e-03
  marching error for this start, h=0.025: 5.28e-06
Start u=16 (411.1 mV), bound at peak: 4.49e-10
Diffusion simulation: D_R/D_O, -nF(Ep-E0')/RT, predicted, peak P
  0.5  1.4555  1.4555  0.44629
  2.0  0.7624  0.7624  0.44629
E - E_half in mV, P from marching (h=0.0125), P from quadrature
    120  0.00924  0.00924
     60  0.08495  0.08495
     30  0.21250  0.21250
      0  0.38011  0.38010
    -30  0.44614  0.44614
    -60  0.39918  0.39918
   -120  0.28021  0.28021
Ep - E_half = -28.49 mV
E_half - E0' = -8.90 mV
Ep - E0' = -37.40 mV
Half-peak: E(p/2) - E_half = 28.09 mV
E(p/2) - Ep = 56.58 mV
Current unit nFAC*sqrt(D_O sigma) = 6.0195 uA
Peak current = 2.6865 uA
checks complete
```
